# Why 2p, 3d and 4f shells are compact: the missing Pauli repulsion: a numerical check

```python
"""Pauli repulsion and the compactness of first shells (2p, 3d, 4f).

Result under test (Hartree atomic units).  In a local radial potential v(r) let
u_c, u_v be the first and second bound radial functions of angular momentum l,
with energies e_c < e_v and gap = e_v - e_c.  With a = -lim(r->0) u_v/u_c, the
nodeless function phi = u_v + a*u_c is the ground state of h_l + w(r), where
    w = gap / (1 + u_v/(a*u_c)),
w is positive and decreasing, w -> (2l+3)/r^2 at the nucleus, and switching w on
moves the ground state outwards.  A first shell has no such term.
Cases: the LDA silicon atom, and a screened model potential for d and f shells.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10

# ---- Coulomb orbitals: invert the radial equation symbolically -------------
x = sp.symbols("x", positive=True)
barrier_coefficients = []
for l in range(4):
    first = x**(l + 1) * sp.exp(-x / (l + 1))
    second = x**(l + 1) * (1 - x / ((l + 1) * (l + 2))) * sp.exp(-x / (l + 2))
    e_first = -sp.Rational(1, 2 * (l + 1)**2)
    e_second = -sp.Rational(1, 2 * (l + 2)**2)
    for function, energy in ((first, e_first), (second, e_second)):
        residual = (-sp.diff(function, x, 2) / 2 - energy * function
                    + (sp.Rational(l * (l + 1), 2) / x**2 - 1 / x) * function)
        assert abs(residual.subs(x, sp.Rational(7, 5)).evalf(30)) < 1e-20
    nodeless = first - second
    inverted = (e_second + 1 / x - sp.Rational(l * (l + 1), 2) / x**2
                + sp.diff(nodeless, x, 2) / (2 * nodeless))
    formula = (e_second - e_first) * first / nodeless
    for point in (sp.Rational(1, 2), sp.Integer(3), sp.Integer(10)):
        left = float(inverted.subs(x, point).evalf(30))
        right = float(formula.subs(x, point).evalf(30))
        assert abs(left - right) < 1e-10 * (1 + abs(right))
    tiny = sp.Rational(1, 10**5)
    coefficient = float((x**2 * inverted).subs(x, tiny).evalf(30))
    assert abs(coefficient - (2 * l + 3)) < 1e-3
    barrier_coefficients.append(coefficient)

# ---- Radial finite elements with Gauss-Lobatto nodes -----------------------
order = 14
edges = np.concatenate([[0.0], np.geomspace(0.05, 40.0, 14)])
inner_nodes = np.sort(np.real(Legendre.basis(order).deriv().roots()))
nodes = np.concatenate([[-1.0], inner_nodes, [1.0]])
p_nodes = Legendre.basis(order)(nodes)
node_weights = 2 / (order * (order + 1) * p_nodes**2)
separation = nodes[:, None] - nodes[None, :] + np.eye(order + 1)
derivative = p_nodes[:, None] / (p_nodes[None, :] * separation)
np.fill_diagonal(derivative, 0.0)
derivative[0, 0] = -order * (order + 1) / 4
derivative[-1, -1] = order * (order + 1) / 4

size = (len(edges) - 1) * order + 1
r = np.zeros(size)
weight = np.zeros(size)
stiffness = np.zeros((size, size))
for k in range(len(edges) - 1):
    half = (edges[k + 1] - edges[k]) / 2
    part = slice(k * order, (k + 1) * order + 1)
    r[part] = edges[k] + half * (nodes + 1)
    weight[part] += half * node_weights
    stiffness[part, part] += derivative.T @ (node_weights[:, None] * derivative) / half
r, weight, stiffness = r[1:-1], weight[1:-1], stiffness[1:-1, 1:-1]
kinetic = 0.5 * stiffness / np.sqrt(np.outer(weight, weight))


def solve(l, v, count):
    """Lowest radial states; the outermost lobe is taken positive."""
    matrix = kinetic + np.diag(v + l * (l + 1) / (2 * r**2))
    energies, vectors = eigh(matrix, subset_by_index=[0, count - 1])
    functions = vectors.T / np.sqrt(weight)
    for u in functions:
        outer = np.nonzero(np.abs(u) > 0.1 * np.abs(u).max())[0][-1]
        u *= np.sign(u[outer])
    return energies, functions


def mean(u, f):
    return float(np.sum(weight * u**2 * f))


def kinetic_energy(l, u):
    """Radial plus centrifugal kinetic energy of one electron."""
    c = np.sqrt(weight) * u
    return float(c @ kinetic @ c) + mean(u, l * (l + 1) / (2 * r**2))


def node_count(u):
    signs = np.sign(u[np.abs(u) > 1e-6])
    return int(np.sum(signs[1:] != signs[:-1]))


for l in range(3):
    energies, functions = solve(l, -4.0 / r, 2)
    for k in range(2):
        n = l + 1 + k
        assert abs(energies[k] + 8.0 / n**2) < 1e-6
        assert abs(mean(functions[k], r) - (3 * n**2 - l * (l + 1)) / 8) < 1e-5


def pauli_potential(l, v, charge, energies, functions):
    """Local Pauli repulsion w and mixing a for the second shell of given l."""
    gap = energies[1] - energies[0]
    core, valence = functions[0], functions[1]
    half = edges[1] / 2
    radius = half * (nodes + 1)
    d1 = derivative / half
    rv = np.concatenate([[-charge], (r * v)[:order]])
    regular = []
    for energy in energies[:2]:   # u/r^(l+1), equal to 1 at the nucleus
        a_matrix = (radius[:, None] * (d1 @ d1) + 2 * (l + 1) * d1
                    - 2 * np.diag(rv - energy * radius))
        a_matrix[-1] = 0.0
        a_matrix[-1, 0] = 1.0
        right = np.zeros(order + 1)
        right[-1] = 1.0
        regular.append(np.linalg.solve(a_matrix, right))
    ratio = regular[1] / regular[0]
    edge = order - 1
    mixing = -valence[edge] / core[edge] / ratio[-1]
    w = np.zeros_like(r)
    w[:order] = gap / (1 - ratio[1:])
    # beyond the first point where the core function is negligible, w is zero
    peak = int(np.argmax(core))
    end = peak + np.nonzero(core[peak:] < 1e-8 * core.max())[0][0]
    zone = slice(order, end)
    w[zone] = gap / (1 + valence[zone] / (mixing * core[zone]))
    return w, mixing


def study(l, v, charge):
    """Test the Pauli potential of the first shell on the second; return data."""
    energies, functions = solve(l, v, 2)
    core, valence = functions
    gap = energies[1] - energies[0]
    assert node_count(core) == 0 and node_count(valence) == 1
    w, mixing = pauli_potential(l, v, charge, energies, functions)
    seen = core > 1e-6 * core.max()
    seen[:order] = True
    assert mixing > 0 and np.all(w[seen] > 0) and np.all(np.diff(w[seen]) < 0)
    ground, states = solve(l, v + w, 1)
    phi = states[0]
    assert abs(ground[0] - energies[1]) < 1e-5 * gap
    assert node_count(phi) == 0
    assert np.max(np.abs(phi * np.sqrt(1 + mixing**2) - valence - mixing * core)) < 1e-4
    pauli_energy = mean(phi, w)
    assert abs(pauli_energy - gap * mixing**2 / (1 + mixing**2)) < 1e-5 * gap
    path = []
    for s in np.linspace(0, 1, 5):
        e_s, f_s = solve(l, v + s * w, 1)
        path.append((s, e_s[0], mean(f_s[0], r), mean(f_s[0], r**2), mean(f_s[0], 1 / r)))
    path = np.array(path)
    assert np.all(np.diff(path[:, 1:4], axis=0) > 0)
    assert np.all(np.diff(path[:, 4]) < 0)
    crossing = np.nonzero((valence[:-1] * valence[1:] < 0) & (r[:-1] > 0.02))[0][0]
    node = brentq(CubicSpline(r, valence), r[crossing], r[crossing + 1])
    log_w = CubicSpline(np.log(r[seen]), np.log(w[seen]))
    assert abs(np.exp(log_w(np.log(node))) / gap - 1) < 5e-3
    r_core, r_valence = mean(core, r), mean(valence, r)
    assert r_valence > r_core
    return dict(e=energies, gap=gap, w=w, a=mixing, energy=pauli_energy, path=path,
                node=node, log_w=log_w, r_core=r_core, r_val=r_valence, r_phi=mean(phi, r))


# ---- Self-consistent LDA silicon atom --------------------------------------
Z_SI = 14
occupations = {0: (2, 2, 2), 1: (6, 2)}


def lda(density):
    exc, vxc = libxc.eval_xc("lda,vwn", density, spin=0, deriv=1)[:2]
    return np.ravel(exc), np.ravel(vxc[0])


v_si = -(1 + (Z_SI - 1) * np.exp(-r / 0.6)) / r
converged = False
for iteration in range(250):
    shells = {l: solve(l, v_si, len(occ)) for l, occ in occupations.items()}
    radial_density = sum(q * u**2 for l, occ in occupations.items()
                         for q, u in zip(occ, shells[l][1]))
    r_hartree = (Z_SI * r / edges[-1]
                 + np.linalg.solve(stiffness, weight * radial_density / r))
    density = radial_density / (4 * np.pi * r**2)
    exc, vxc = lda(density)
    v_new = (r_hartree - Z_SI) / r + vxc
    change = np.max(np.abs(r * (v_new - v_si)))
    if change < 1e-7:
        converged = True
        break
    v_si = v_si + 0.35 * (v_new - v_si)
assert converged

t_energy = sum(q * kinetic_energy(l, u) for l, occ in occupations.items()
               for q, u in zip(occ, shells[l][1]))
coulomb = np.sum(weight * radial_density * (0.5 * r_hartree - Z_SI) / r)


def scaled_xc(scale):
    return np.sum(weight * radial_density * lda(scale**3 * density)[0])


virial = 2 * t_energy + coulomb + (scaled_xc(1.001) - scaled_xc(0.999)) / 0.002
assert abs(virial) < 2e-3
total_energy = t_energy + coulomb + scaled_xc(1.0)

si_s = study(0, v_si, Z_SI)
si_p = study(1, v_si, Z_SI)

# Energy gap recovered as the integral of the mean Pauli repulsion
points, point_weights = leggauss(24)
switch_integral = 0.0
for point, pw in zip((points + 1) / 2, point_weights / 2):
    f_s = solve(1, v_si + point * si_p["w"], 1)[1][0]
    switch_integral += pw * mean(f_s, si_p["w"])
assert abs(switch_integral / si_p["gap"] - 1) < 1e-3

radii = {}
for l, label in ((0, "s"), (1, "p")):
    for k, u in enumerate(shells[l][1]):
        radii[f"{k + l + 1}{label}"] = mean(u, r)
ratio_2, ratio_3 = radii["2p"] / radii["2s"], radii["3p"] / radii["3s"]
assert ratio_2 < ratio_3

# ---- Screened model potential for p, d and f shells ------------------------
Z_MODEL, Z_TAIL, LENGTH = 60, 4, 0.35
v_model = -(Z_TAIL + (Z_MODEL - Z_TAIL) * np.exp(-r / LENGTH)) / r
model = {l: study(l, v_model, Z_MODEL) for l in (1, 2, 3)}

# ---- Output ----------------------------------------------------------------
print("Coulomb check, r^2*w at r = 1e-5 bohr, l=0..3:",
      " ".join(f"{c:.4f}" for c in barrier_coefficients))
print(f"Si LDA total energy: {total_energy:.4f} hartree; "
      f"virial residual {virial:.1e} hartree")
for l, label in ((0, "s"), (1, "p")):
    for k, energy in enumerate(shells[l][0]):
        name = f"{k + l + 1}{label}"
        print(f"Si {name}: energy {energy:.4f} hartree, <r> {radii[name]:.4f} bohr")
print(f"Si <r> ratios: 2p/2s {ratio_2:.3f}, 3p/3s {ratio_3:.3f}, "
      f"3p/2p {radii['3p'] / radii['2p']:.3f}")
for name, d in (("1s on 2s", si_s), ("2p on 3p", si_p)):
    print(f"Si {name}: gap {d['gap']:.4f} hartree, a {d['a']:.4f}, "
          f"node {d['node']:.3f} bohr")
    print(f"   <w> in phi {d['energy']:.4f} hartree, <r> of phi {d['r_phi']:.4f} bohr")
print("Si 3p: r (bohr), Pauli w, centrifugal term, v (hartree)")
v_spline = CubicSpline(r, r * v_si)
for radius in (0.1, 0.25, 0.5, 1.0, 2.0):
    print(f"   {radius:.2f}  {np.exp(si_p['log_w'](np.log(radius))):.4f}  "
          f"{1 / radius**2:.4f}  {v_spline(radius) / radius:.4f}")
print("Si path 2p -> 3p pseudo-orbital: s, energy (hartree), <r> (bohr)")
for row in si_p["path"]:
    print(f"   {row[0]:.2f}  {row[1]:.4f}  {row[2]:.4f}")
print(f"Si switching integral of <w>: {switch_integral:.4f} hartree")
print(f"Si 2p-3p gap: {si_p['gap'] * HARTREE_EV:.2f} eV")
print(f"Si <r>: 2p {radii['2p'] * BOHR_ANGSTROM:.3f} angstrom, "
      f"3p {radii['3p'] * BOHR_ANGSTROM:.3f} angstrom")
print(f"Model: Z {Z_MODEL}, tail charge {Z_TAIL}, screening length {LENGTH} bohr")
for l, names in ((1, ("2p", "3p")), (2, ("3d", "4d")), (3, ("4f", "5f"))):
    d = model[l]
    print(f"Model {names[0]}, {names[1]}: energies {d['e'][0]:.4f}, {d['e'][1]:.4f} hartree")
    print(f"   <r> {d['r_core']:.4f}, {d['r_val']:.4f} bohr; ratio "
          f"{d['r_val'] / d['r_core']:.3f}; <r> of phi {d['r_phi']:.4f} bohr")
    print(f"   a {d['a']:.4f}, <w> in phi {d['energy']:.4f} hartree, "
          f"node {d['node']:.3f} bohr")
for l, label in enumerate("spdf"):
    energies, functions = solve(l, v_model, 4 - l)
    print(f"Model 4{label}: energy {energies[-1]:.4f} hartree, "
          f"<r> {mean(functions[-1], r):.4f} bohr")
print("all tests passed")
```

It prints:

```
Coulomb check, r^2*w at r = 1e-5 bohr, l=0..3: 3.0000 5.0000 7.0000 9.0000
Si LDA total energy: -288.1984 hartree; virial residual -6.6e-10 hartree
Si 1s: energy -65.1844 hartree, <r> 0.1120 bohr
Si 2s: energy -5.0751 hartree, <r> 0.5725 bohr
Si 3s: energy -0.3981 hartree, <r> 2.1630 bohr
Si 2p: energy -3.5149 hartree, <r> 0.5392 bohr
Si 3p: energy -0.1533 hartree, <r> 2.7921 bohr
Si <r> ratios: 2p/2s 0.942, 3p/3s 1.291, 3p/2p 5.178
Si 1s on 2s: gap 60.1094 hartree, a 0.2651, node 0.153 bohr
   <w> in phi 3.9477 hartree, <r> of phi 0.5596 bohr
Si 2p on 3p: gap 3.3616 hartree, a 0.2332, node 0.718 bohr
   <w> in phi 0.1734 hartree, <r> of phi 2.7332 bohr
Si 3p: r (bohr), Pauli w, centrifugal term, v (hartree)
   0.10  428.9629  100.0000  -106.8764
   0.25  54.8804  16.0000  -30.7820
   0.50  9.5019  4.0000  -9.9543
   1.00  1.1515  1.0000  -2.8349
   2.00  0.0651  0.2500  -0.7500
Si path 2p -> 3p pseudo-orbital: s, energy (hartree), <r> (bohr)
   0.00  -3.5149  0.5392
   0.25  -0.7775  1.1913
   0.50  -0.3467  1.8223
   0.75  -0.2136  2.3277
   1.00  -0.1533  2.7332
Si switching integral of <w>: 3.3616 hartree
Si 2p-3p gap: 91.48 eV
Si <r>: 2p 0.285 angstrom, 3p 1.478 angstrom
Model: Z 60, tail charge 4, screening length 0.35 bohr
Model 2p, 3p: energies -307.5431, -79.7940 hartree
   <r> 0.0852, 0.2278 bohr; ratio 2.674; <r> of phi 0.2197 bohr
   a 0.5443, <w> in phi 52.0552 hartree, node 0.103 bohr
Model 3d, 4d: energies -74.6884, -14.3772 hartree
   <r> 0.1927, 0.4720 bohr; ratio 2.450; <r> of phi 0.4507 bohr
   a 0.5884, <w> in phi 15.5113 hartree, node 0.227 bohr
Model 4f, 5f: energies -8.9552, -0.5230 hartree
   <r> 0.4251, 4.0452 bohr; ratio 9.517; <r> of phi 4.0379 bohr
   a 0.0502, <w> in phi 0.0212 hartree, node 0.545 bohr
Model 4s: energy -19.4039 hartree, <r> 0.5078 bohr
Model 4p: energy -17.7623 hartree, <r> 0.4967 bohr
Model 4d: energy -14.3772 hartree, <r> 0.4720 bohr
Model 4f: energy -8.9552 hartree, <r> 0.4251 bohr
all tests passed
```
